# Why Unfiltered Analytic Continuation Explodes, and How Two Filters Compare: a program that tests the result

```python
"""
Why does unregularized analytic continuation explode, and what do filters do?
Result under test: for b = K x + noise, K = sum_i s_i u_i v_i^T,
  clean coefficients obey u_i.b = s_i (v_i.x), but white noise adds the same
  standard deviation sigma to every coefficient, so division by s_i explodes.
  Filtered solution: x_f = sum_i f_i (u_i.b/s_i) v_i, with
  truncated SVD f_i = 1 (i <= k), 0 (i > k); Tikhonov f_i = s_i^2/(s_i^2+lam^2).
Symbols: x = sqrt(d_omega) A(omega), b = -G(tau), beta = inverse temperature,
  rho = residual norm, eta = solution norm. The L-curve corner minimizes
  rho*eta; for Tikhonov this means rho = lam*eta. Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import solve_triangular
from scipy.optimize import minimize_scalar
from scipy.special import ive, eval_chebyt

EV = physical_constants["Hartree energy in eV"][0]
KELVIN = physical_constants["hartree-kelvin relationship"][0]
rng = np.random.default_rng(12)

beta, omega_max, n_tau, n_omega, sigma = 50.0, 0.4, 16, 400, 1e-4
centres, weights, width = (-0.10, 0.15), (0.6, 0.4), 0.04
tau = np.linspace(0, beta, n_tau)
d_omega = 2 * omega_max / n_omega
omega = -omega_max + (np.arange(n_omega) + 0.5) * d_omega


def spectrum(w):
    return sum(a * np.exp(-0.5 * ((w - c) / width) ** 2)
               for a, c in zip(weights, centres)) / (width * np.sqrt(2 * np.pi))


def kernel(t, w):
    return np.exp(-t * w) / (1 + np.exp(-beta * w))


K = kernel(tau[:, None], omega[None, :]) * np.sqrt(d_omega)
x_true = np.sqrt(d_omega) * spectrum(omega)
norm_true = np.linalg.norm(x_true)
U, s, Vt = np.linalg.svd(K, full_matrices=False)
c_true = Vt @ x_true
b_clean = K @ x_true
noise = sigma * rng.standard_normal(n_tau)
b = b_clean + noise
coef_clean, coef = U.T @ b_clean, U.T @ b
assert s[-1] > 1e-14 * s[0]          # singular values stand above rounding

# Clean Picard coefficients against adaptive quadrature of the integral.
b_quad = np.array([quad(lambda w: kernel(t, w) * spectrum(w), -omega_max,
                        omega_max, points=list(centres), epsabs=1e-12,
                        epsrel=1e-11, limit=200)[0] for t in tau])
assert np.max(np.abs(U.T @ b_quad - s * c_true)) < 1e-8

# Chebyshev series of the kernel and the resulting singular-value bound.
X, y = 2 * tau / beta - 1, beta * omega / 2
orders = np.arange(81)
scaled = ive(orders[:, None], np.abs(y)[None, :])
scaled = scaled / (0.5 * (1 + np.exp(-2 * np.abs(y))))   # I_n(|y|)/cosh(y)
series = np.zeros_like(K)
for n in orders:
    factor = 0.5 if n == 0 else 1.0
    series += factor * np.outer(eval_chebyt(n, X), (-np.sign(y)) ** n * scaled[n])
assert np.max(np.abs(series * np.sqrt(d_omega) - K)) < 1e-12
bound = np.array([np.sqrt(n_tau * d_omega * np.sum(scaled[k:].sum(axis=0) ** 2))
                  for k in range(1, n_tau)])
assert np.all(s[1:] <= bound)

# Minimum-norm inversion by QR, a road that does not use the SVD.
Q, R = np.linalg.qr(K.T)


def invert_qr(data):
    return Q @ solve_triangular(R.T, data, lower=True)


x_naive, x_clean = invert_qr(b), invert_qr(b_clean)
assert abs(np.linalg.norm(x_naive) / np.linalg.norm(coef / s) - 1) < 1e-2
assert np.linalg.norm(x_clean) < 1.01 * norm_true
assert np.linalg.norm(x_naive) > 1e3 * norm_true
samples = sigma * rng.standard_normal((n_tau, 4000))
naive_rms = np.sqrt(np.mean(np.sum(invert_qr(samples) ** 2, axis=0)))
naive_formula = sigma * np.sqrt(np.sum(1 / s ** 2))
assert abs(naive_rms / naive_formula - 1) < 0.10       # sampling error
plateau = np.abs(coef_clean) < 0.1 * sigma
plateau_rms = np.sqrt(np.mean(coef[plateau] ** 2))
assert 0.4 * sigma < plateau_rms < 1.8 * sigma         # few coefficients


def tik_filter(lam):
    return s ** 2 / (s ** 2 + lam ** 2)


def tik_norms(lam, coefficients):
    lam = np.atleast_1d(lam)[:, None]
    denominator = s ** 2 + lam ** 2
    rho = np.linalg.norm(lam ** 2 / denominator * coefficients, axis=1)
    eta = np.linalg.norm(s / denominator * coefficients, axis=1)
    return rho, eta


def tsvd_norms(coefficients):
    rho = np.array([np.linalg.norm(coefficients[k:]) for k in range(1, n_tau)])
    eta = np.array([np.linalg.norm(coefficients[:k] / s[:k])
                    for k in range(1, n_tau)])
    return rho, eta


log_grid = np.linspace(np.log(s[-2]), np.log(s[0]), 600)
lam_grid = np.exp(log_grid)
rho_grid, eta_grid = tik_norms(lam_grid, coef)
j = int(np.argmin(rho_grid * eta_grid))
assert 0 < j < len(lam_grid) - 1


def log_product(log_lam):
    r, e = tik_norms(np.exp(log_lam), coef)
    return float(np.log(r[0] * e[0]))


best = minimize_scalar(log_product, bounds=(log_grid[j - 1], log_grid[j + 1]),
                       method="bounded", options={"xatol": 1e-10})
lam = float(np.exp(best.x))
rho_c, eta_c = (float(v[0]) for v in tik_norms(lam, coef))
assert abs(rho_c / (lam * eta_c) - 1) < 1e-3
rho_k, eta_k = tsvd_norms(coef)
k = int(np.argmin(rho_k * eta_k)) + 1
f_tik, f_tsvd = tik_filter(lam), (np.arange(n_tau) < k).astype(float)
x_tik, x_tsvd = Vt.T @ (f_tik * coef / s), Vt.T @ (f_tsvd * coef / s)


def augmented_solution(value):
    matrix = np.vstack([K, value * np.eye(n_omega)])
    return np.linalg.lstsq(matrix, np.r_[b, np.zeros(n_omega)], rcond=None)[0]


# Tikhonov filters and L-curve slope from the minimization problem itself.
assert np.linalg.norm(augmented_solution(lam) - x_tik) < 1e-8 * norm_true
for value in (lam / 10, lam, lam * 10):
    logs = []
    for step in (-0.02, 0.02):
        z = augmented_solution(value * np.exp(step))
        logs.append((np.log(np.linalg.norm(K @ z - b)), np.log(np.linalg.norm(z))))
    slope = (logs[1][1] - logs[0][1]) / (logs[1][0] - logs[0][0])
    r, e = tik_norms(value, coef)
    assert abs(slope / (-(r[0] / (value * e[0])) ** 2) - 1) < 1e-2

# Noise gain and mean squared error at fixed filters.
T_tik = K.T @ np.linalg.inv(K @ K.T + lam ** 2 * np.eye(n_tau))
T_tsvd = np.linalg.pinv(K, rcond=np.sqrt(s[k - 1] * s[k]) / s[0])
gain_tik, gain_tsvd = np.linalg.norm(T_tik, 2), np.linalg.norm(T_tsvd, 2)
assert gain_tik <= (1 + 1e-8) / (2 * lam)
assert abs(gain_tsvd * s[k - 1] - 1) < 1e-7
null_sq = np.linalg.norm(x_true - Vt.T @ c_true) ** 2
budget = {}
for name, T, f in (("TSVD", T_tsvd, f_tsvd), ("Tikhonov", T_tik, f_tik)):
    bias_sq = null_sq + np.sum(((1 - f) * c_true) ** 2)
    noise_sq = sigma ** 2 * np.sum((f / s) ** 2)
    noise_mc = np.mean(np.sum((T @ samples) ** 2, axis=0))
    error = T @ (b_clean[:, None] + samples) - x_true[:, None]
    total_mc = np.mean(np.sum(error ** 2, axis=0))
    assert abs(noise_mc / noise_sq - 1) < 0.10
    assert abs(total_mc / (bias_sq + noise_sq) - 1) < 0.05
    budget[name] = (np.sqrt(bias_sq) / norm_true, np.sqrt(noise_sq) / norm_true)


def relative_error(filters, coefficients):
    difference = filters * coefficients / s - c_true
    return np.sqrt(np.sum(difference ** 2, axis=-1) + null_sq) / norm_true


all_tik = s ** 2 / (s ** 2 + lam_grid[:, None] ** 2)
all_tsvd = np.tril(np.ones((n_tau - 1, n_tau)))


def ensemble(level, draws=300):
    rows = []
    for _ in range(draws):
        a = coef_clean + U.T @ (level * rng.standard_normal(n_tau))
        r, e = tik_norms(lam_grid, a)
        rt, et = tsvd_norms(a)
        err_tik, err_tsvd = relative_error(all_tik, a), relative_error(all_tsvd, a)
        kt = int(np.argmin(rt * et))
        rows.append((kt + 1, err_tsvd[kt], err_tik[np.argmin(r * e)],
                     err_tsvd.min(), err_tik.min()))
    rows = np.array(rows)
    return np.median(rows, axis=0), np.mean(rows[:, 2] < rows[:, 1])


def peaks(x):
    a = x / np.sqrt(d_omega)
    inside = (a[1:-1] > a[:-2]) & (a[1:-1] > a[2:]) & (a[1:-1] > 0.1 * a.max())
    return omega[1:-1][inside]


# Local curvature maxima of the log-log Tikhonov curve, as a second corner rule.
P, L = np.log(rho_grid), np.log(eta_grid)
dP, dL = np.gradient(P, log_grid), np.gradient(L, log_grid)
curvature = (dP * np.gradient(dL, log_grid) - dL * np.gradient(dP, log_grid))
curvature /= (dP ** 2 + dL ** 2) ** 1.5
core = np.arange(3, len(lam_grid) - 3)
maxima = core[(curvature[core] > curvature[core - 1])
              & (curvature[core] > curvature[core + 1]) & (curvature[core] > 0)]
maxima = maxima[np.argsort(-curvature[maxima])][:3]

print(f"beta {beta:.0f} 1/Ha; temperature {KELVIN / beta:.0f} K; sigma {sigma:.0e}")
print(f"times {n_tau}; frequencies {n_omega}; window +-{omega_max} Ha")
print(f"norm of true x: {norm_true:.4f} Ha^-1/2")
print("i  s_i[Ha^1/2] |u.b|clean |u.b|noisy ratio[Ha^-1/2] fTSVD fTik")
for i in range(n_tau):
    print(f"{i+1:2d} {s[i]:.3e} {abs(coef_clean[i]):.3e} {abs(coef[i]):.3e} "
          f"{abs(coef[i]) / s[i]:.3e} {f_tsvd[i]:.0f} {f_tik[i]:.3e}")
for q in (8, 12, 15):
    print(f"Chebyshev bound on s_{q+1}: {bound[q-1]:.3e} Ha^1/2")
print(f"rms of {plateau.sum()} noise-dominated coefficients: {plateau_rms:.3e}")
print(f"unfiltered norm, clean data: {np.linalg.norm(x_clean):.4f} Ha^-1/2")
print(f"unfiltered norm, noisy data: {np.linalg.norm(x_naive):.3e} Ha^-1/2")
print(f"rms noise error: formula {naive_formula:.3e}, "
      f"sampled {naive_rms:.3e} Ha^-1/2")
print("TSVD L-curve: k, rho, eta[Ha^-1/2], rho*eta")
for q in range(max(1, k - 2), min(n_tau - 1, k + 2) + 1):
    print(f"{q:2d} {rho_k[q-1]:.3e} {eta_k[q-1]:.3e} {rho_k[q-1]*eta_k[q-1]:.3e}")
print("Tikhonov L-curve: lambda[Ha^1/2], rho, eta[Ha^-1/2], slope")
for value in (lam / 10, lam, lam * 10):
    r, e = (v[0] for v in tik_norms(value, coef))
    print(f"{value:.3e} {r:.3e} {e:.3e} {-(r / (value * e)) ** 2:.3f}")
print("largest curvature maxima, lambda[Ha^1/2] (curvature): "
      + ", ".join(f"{lam_grid[m]:.2e} ({curvature[m]:.1f})" for m in maxima))
print(f"corner: TSVD k = {k}; Tikhonov sum of filters = {f_tik.sum():.3f}")
for name, x, gain, f in (("TSVD", x_tsvd, gain_tsvd, f_tsvd),
                         ("Tikhonov", x_tik, gain_tik, f_tik)):
    print(f"{name}: noise gain {gain:.3e} Ha^-1/2; relative error "
          f"{relative_error(f, coef):.4f}")
    print(f"  relative bias {budget[name][0]:.4f}, rms noise {budget[name][1]:.4f}; "
          f"lowest A {x.min() / np.sqrt(d_omega):.3f} 1/Ha")
    print("  peaks: " + ", ".join(f"{p:.3f} Ha ({p * EV:.2f} eV)" for p in peaks(x)))
print("300 samples per row; medians of k and relative errors")
print("sigma, clean coefs>sigma, k, TSVD, Tik, best TSVD, best Tik, Tik wins")
for level in (1e-2, 1e-3, 1e-4, 1e-5, 1e-6):
    m, wins = ensemble(level)
    print(f"{level:.0e} {np.sum(np.abs(coef_clean) > level):2d} {m[0]:.0f} "
          f"{m[1]:.4f} {m[2]:.4f} {m[3]:.4f} {m[4]:.4f} {100 * wins:.0f}%")
print("checks complete")
```

It prints:

```
beta 50 1/Ha; temperature 6316 K; sigma 1e-04
times 16; frequencies 400; window +-0.4 Ha
norm of true x: 1.9151 Ha^-1/2
i  s_i[Ha^1/2] |u.b|clean |u.b|noisy ratio[Ha^-1/2] fTSVD fTik
 1 8.523e-01 9.982e-01 9.982e-01 1.171e+00 1 1.000e+00
 2 7.135e-01 1.892e-01 1.892e-01 2.651e-01 1 1.000e+00
 3 3.585e-01 6.456e-02 6.466e-02 1.804e-01 1 1.000e+00
 4 1.740e-01 8.873e-02 8.853e-02 5.090e-01 1 1.000e+00
 5 7.020e-02 7.920e-02 7.921e-02 1.128e+00 1 1.000e+00
 6 2.527e-02 7.504e-03 7.627e-03 3.019e-01 1 1.000e+00
 7 8.003e-03 2.445e-03 2.513e-03 3.140e-01 1 9.998e-01
 8 2.233e-03 3.421e-04 2.392e-04 1.071e-01 1 9.973e-01
 9 5.472e-04 1.675e-04 1.299e-04 2.374e-01 1 9.566e-01
10 1.173e-04 4.444e-05 1.525e-04 1.301e+00 1 5.028e-01
11 2.182e-05 6.958e-06 6.557e-05 3.005e+00 0 3.385e-02
12 3.492e-06 9.665e-07 2.975e-05 8.521e+00 0 8.961e-04
13 4.721e-07 5.659e-08 1.139e-04 2.412e+02 0 1.640e-05
14 5.242e-08 2.958e-09 9.579e-06 1.827e+02 0 2.022e-07
15 4.520e-09 4.587e-11 1.602e-04 3.543e+04 0 1.503e-09
16 2.630e-10 2.195e-11 2.956e-05 1.124e+05 0 5.087e-12
Chebyshev bound on s_9: 2.406e-02 Ha^1/2
Chebyshev bound on s_13: 4.182e-04 Ha^1/2
Chebyshev bound on s_16: 1.117e-05 Ha^1/2
rms of 6 noise-dominated coefficients: 8.638e-05
unfiltered norm, clean data: 1.9112 Ha^-1/2
unfiltered norm, noisy data: 1.179e+05 Ha^-1/2
rms noise error: formula 3.809e+05, sampled 3.809e+05 Ha^-1/2
TSVD L-curve: k, rho, eta[Ha^-1/2], rho*eta
 8 2.914e-04 1.791e+00 5.219e-04
 9 2.608e-04 1.807e+00 4.713e-04
10 2.116e-04 2.226e+00 4.711e-04
11 2.012e-04 3.740e+00 7.523e-04
12 1.990e-04 9.305e+00 1.851e-03
Tikhonov L-curve: lambda[Ha^1/2], rho, eta[Ha^-1/2], slope
1.166e-05 2.013e-04 3.322e+00 -27.003
1.166e-04 2.242e-04 1.923e+00 -1.000
1.166e-03 2.916e-04 1.789e+00 -0.020
largest curvature maxima, lambda[Ha^1/2] (curvature): 1.69e-04 (4.5), 1.65e-07 (0.3), 1.44e-01 (0.0)
corner: TSVD k = 10; Tikhonov sum of filters = 9.491
TSVD: noise gain 8.528e+03 Ha^-1/2; relative error 0.9114
  relative bias 0.2437, rms noise 0.4561; lowest A -3.926 1/Ha
  peaks: -0.165 Ha (-4.49 eV), -0.041 Ha (-1.12 eV), 0.101 Ha (2.75 eV), 0.309 Ha (8.41 eV)
Tikhonov: noise gain 4.288e+03 Ha^-1/2; relative error 0.6098
  relative bias 0.2593, rms noise 0.2565; lowest A -1.811 1/Ha
  peaks: -0.055 Ha (-1.50 eV), 0.105 Ha (2.86 eV), 0.285 Ha (7.76 eV)
300 samples per row; medians of k and relative errors
sigma, clean coefs>sigma, k, TSVD, Tik, best TSVD, best Tik, Tik wins
1e-02  5 6 0.4308 0.4267 0.4248 0.4118 68%
1e-03  7 8 0.3955 0.3852 0.3635 0.3604 66%
1e-04  9 9 0.3264 0.3319 0.3175 0.2944 64%
1e-05 10 11 0.2678 0.2786 0.2439 0.2002 59%
1e-06 11 12 0.1655 0.2399 0.1441 0.1230 34%
checks complete
```
